# Thermal enhancement of field emission through a gate insulator

## What the cold formula misses

Leakage through a gate insulator at high field can be analysed with a tunnelling formula derived for zero temperature. For a metal emitter, a 3.7 eV barrier and 8 MV/cm, that formula gives a current about a quarter below the value the same model gives at 300 K. If the difference is ignored, it is absorbed into fitted parameters: at this one field, with the prefactor fixed, a barrier 18 meV lower would produce the same extra current, and a barrier taken from the slope of the current against field comes out about 39 meV low. A current that rises with temperature may also be blamed on traps when part of the rise comes from the Fermi distribution of the emitter.

The correction has a closed form. Let $D=e^{-G}$ be the tunnelling probability, and replace $G$ by its tangent at the Fermi energy. Let $c$ be the rate at which $G$ falls with energy. Then

$$\frac{J(T)}{J(0)}=\frac{x}{\sin x},\qquad x=\pi c\,kT,\qquad 0<c\,kT<1 .$$

Here $J(0)$ is the zero-temperature current of the same linearized exponent.

## Assumptions and conventions

The algebra uses atomic units: $\hbar$, the elementary charge and the free-electron mass are 1. Energies are measured from the emitter's Fermi energy, and $kT$ is the thermal energy. The force on an electron in the insulator is $F$, the barrier height is $\phi$, and the tunnelling mass is $m$. $J$ is the magnitude of the current density.

The emitter is a metal whose band is filled to a depth much greater than $1/c$, with an electron mass not much smaller than $m$. The barrier and field stay fixed as $T$ changes. Electrons do not return from the far side, and momentum parallel to the interface is conserved. The slowly varying prefactor of $D$ is set to 1.

## Counting the electrons

Let the emitter wavevector have a component $q_x$ towards the barrier and a transverse part $\mathbf q_t$. With two spin states and emitter mass $m_e$,

$$J=2\int\frac{d^3q}{(2\pi)^3}\,\frac{q_x}{m_e}\,f(E)\,D,\qquad f(E)=\frac1{1+e^{E/kT}} .$$

At fixed $\mathbf q_t$, $dE=q_x\,dq_x/m_e$. The velocity therefore cancels the one-dimensional density of states, and $m_e$ disappears.

Inside the insulator, where the band edge is $U(z)$, the decay constant $\kappa$ obeys

$$E=U+\frac{q_t^2-\kappa^2}{2m}\quad\Rightarrow\quad \kappa^2=2m(U-W),\qquad W=E-\frac{q_t^2}{2m}.$$

Thus $D$ depends on $W$ alone. Put $E_t=q_t^2/2m$, so that $d^2q_t=2\pi q_t\,dq_t=2\pi m\,dE_t$. The constants combine to $2\cdot2\pi m/(2\pi)^3=m/2\pi^2$. Since $W=E-E_t$,

$$J=\frac{m}{2\pi^2}\int_{-\infty}^{\infty}dE\,f(E)\int_{-\infty}^{E}dW\,D(W).$$

The lower limits should stop at the bottom of the emitter band and at the largest transverse momentum it contains. Extending them to $-\infty$ is harmless when $D$ is already negligible there, which is why a deep band and an emitter mass not much smaller than $m$ were assumed.

## Linearizing and integrating

Write $G(W)\simeq b-cW$, with $b=G(0)$ and $c=-dG/dW$ at $W=0$. The minus sign makes $c$ positive, because a higher energy means a thinner and lower barrier. The inner integral is

$$\int_{-\infty}^{E}e^{-b+cW}dW=\frac{e^{-b+cE}}{c}.$$

At $T=0$, $f=1$ below the Fermi energy and 0 above it, so the outer integral supplies another $1/c$:

$$J(0)=\frac{m}{2\pi^2}\frac{e^{-b}}{c^2}.$$

At finite temperature put $E=u\,kT$ and $a=c\,kT$:

$$J(T)=\frac{m\,e^{-b}}{2\pi^2c}\,kT\,I(a),\qquad I(a)=\int_{-\infty}^{\infty}\frac{e^{au}}{1+e^{u}}\,du .$$

To find $I$, integrate the same function around the rectangle with corners $-L$, $L$, $L+2\pi i$ and $-L+2\pi i$. On the right side its magnitude is at most $e^{aL}/(e^L-1)$, which vanishes as $L\to\infty$ if $a<1$. On the left it is at most $e^{-aL}/(1-e^{-L})$, which vanishes if $a>0$.

On the top side the denominator is unchanged and the numerator gains $e^{2\pi ia}$. That side is traversed backwards, so the whole contour gives $(1-e^{2\pi ia})I$.

The only enclosed pole is at $u=i\pi$. Near it $1+e^u\simeq-(u-i\pi)$, so the residue is $-e^{i\pi a}$. Therefore

$$(1-e^{2\pi ia})I=-2\pi i\,e^{i\pi a}.$$

Dividing by $e^{i\pi a}$ turns the bracket into $e^{-i\pi a}-e^{i\pi a}=-2i\sin\pi a$, and

$$I(a)=\frac{\pi}{\sin\pi a}.$$

Hence

$$\frac{J(T)}{J(0)}=\frac{(kT/c)\,\pi/\sin(\pi c\,kT)}{1/c^2}=\frac{\pi c\,kT}{\sin(\pi c\,kT)}=\frac{x}{\sin x}.$$

For the example below, a direct numerical sum over emitter momentum, with a band 5 eV deep and emitter masses 1.0 and 1.5, agrees with this current to better than one part in $10^5$. This tests both the integral and the cancellation of $m_e$.

## Two limits

For small $x$, $\sin x\simeq x(1-x^2/6)$, so

$$\frac{x}{\sin x}\simeq1+\frac{x^2}{6}.$$

The first correction is quadratic in temperature. Electrons moved above the Fermi energy add current, and the states emptied below it remove current. Each change is of first order in $kT$, and at this order they cancel. The states above transmit slightly better than those below, which leaves a gain of second order.

For $c\,kT=1-\delta$ with small $\delta$, $\sin x=\sin\pi\delta\simeq\pi\delta$, and the factor approaches $1/\delta$. The reason is visible in the integrand. Far above the Fermi energy the occupation falls as $e^{-E/kT}$, while the linearized transmission grows as $e^{cE}$. Their product decays at the rate $1/kT-c$, which reaches zero at $c\,kT=1$. Beyond that point the linearized integral diverges, and the value of $x/\sin x$ has no meaning. The actual current remains finite, because the transmission cannot keep growing exponentially.

## The triangular barrier

A uniform field gives $U(z)=\phi-Fz$. The amplitude decays as $e^{-\int\kappa\,dz}$ and the probability as its square, so

$$G(W)=2\int_0^{(\phi-W)/F}\sqrt{2m(\phi-W-Fz)}\,dz .$$

With $u=\phi-W-Fz$ and $dz=-du/F$,

$$G(W)=\frac{2\sqrt{2m}}{F}\int_0^{\phi-W}\!\!\sqrt u\,du=\frac{4\sqrt{2m}}{3F}(\phi-W)^{3/2}.$$

The value and the negative derivative at $W=0$ are

$$b=\frac{4\sqrt{2m}\,\phi^{3/2}}{3F},\qquad c=\frac{2\sqrt{2m\phi}}{F},\qquad b=\tfrac23c\phi .$$

Since $c^2=8m\phi/F^2$, the mass cancels from the prefactor of the cold current:

$$J(0)=\frac{m}{2\pi^2}\frac{F^2}{8m\phi}e^{-b}=\frac{F^2}{16\pi^2\phi}\,e^{-b}.$$

Because $c\propto1/F$, a weaker field makes the relative thermal enhancement larger.

## Which electrons carry the current

In the linearized model the emitted electrons have total energies distributed as $f(E)e^{cE}$. The normalization is

$$Z(c)=\int f(E)\,e^{cE}dE=\frac{\pi kT}{\sin(\pi c\,kT)} .$$

Each derivative with respect to $c$ brings down a factor $E$. The mean and variance are therefore the first and second derivatives of $\ln Z$:

$$\langle E\rangle=-\pi kT\cot x,\qquad \sigma_E^2=\frac{(\pi kT)^2}{\sin^2x}.$$

As $T\to0$ they become $-1/c$ and $1/c^2$. The mean crosses the Fermi energy at $x=\pi/2$, where the current is $\pi/2$ times its cold value.

The same factor fixes the slope of an Arrhenius plot. Since $d(1/kT)=-(1/kT)\,d\ln T$,

$$E_a=-\frac{d\ln J}{d(1/kT)}=kT\frac{d\ln J}{d\ln T}.$$

With $\ln J=\text{constant}+\ln x-\ln\sin x$ and $x\propto T$,

$$E_a=kT\,(1-x\cot x).$$

This apparent activation energy depends on temperature. It is not the depth of a trap.

## A capacitor with a silicon dioxide insulator

Consider a molybdenum/SiO$_2$/molybdenum capacitor that could serve to test the gate insulator of oxide thin-film transistors. The rough typical inputs are $\phi=3.70$ eV, $m=0.40$, a field of 8.00 MV/cm, a thickness of 20.0 nm and $T=300$ K. The voltage is 16.0 V.

The field is 0.800 V/nm, so the tunnelling distance is $3.70/0.800=4.625$ nm, well inside the film. The exponent is $b=38.434$, and

$$c=\frac{3b}{2\phi}=\frac{3(38.434)}{2(3.70)}\simeq15.58\ \text{eV}^{-1}.$$

With $kT=0.02585$ eV, $c\,kT=0.4028$ and $x=1.2655$. The factor is

$$\frac{x}{\sin x}=\frac{1.2655}{0.9538}=1.327 .$$

In this model the current rises from about $5.4\times10^{-10}$ to $7.2\times10^{-10}$ A/cm$^2$. The quadratic form $1+x^2/6$ gives 1.267, so it misses about a fifth of the enhancement.

The mean emitted energy is $-0.026$ eV and the rms spread is 0.085 eV. The apparent activation energy is 0.016 eV, less than $kT$ itself. The divergence of the linearized model lies at 745 K.

## How good is the tangent?

For the triangular barrier,

$$\ln D=-b\left(1-\frac W\phi\right)^{3/2}\simeq-b\left(1-\frac{3W}{2\phi}+\frac{3W^2}{8\phi^2}\right).$$

Inserting $b=\tfrac23c\phi$ gives

$$\ln D\simeq-b+cW-\gamma W^2,\qquad\gamma=\frac{c}{4\phi}.$$

To first order in $\gamma$, each current is multiplied by $1-\gamma\langle W^2\rangle$, where the average uses the linearized weight $f(E)e^{c(E-E_t)}$. This weight is a product, so $E$ and $E_t$ are independent. The transverse energy has an exponential distribution with mean $1/c$ and variance $1/c^2$. Hence

$$\langle W^2\rangle=\left(\langle E\rangle-\frac1c\right)^2+\sigma_E^2+\frac1{c^2}.$$

At $T=0$ this is $(4+1+1)/c^2=6/c^2$. Dividing the two corrected currents and keeping first order gives

$$\frac{J(T)}{J(0)}\simeq\frac{x}{\sin x}\left[1+\gamma\left(\frac6{c^2}-\langle W^2\rangle\right)\right].$$

In the example $\gamma=1.053$ eV$^{-2}$, $6/c^2=0.0247$ eV$^2$ and $\langle W^2\rangle=0.0194$ eV$^2$. The predicted shift is $+0.56\%$ of the linearized factor. Integration with the full triangular exponent gives $+0.54\%$, a factor of 1.334.

The comparison at other temperatures, with barrier and field held fixed, is:

| $T$ (K) | $x/\sin x$ | full exponent |
|---|---|---|
| 300 | 1.327 | 1.334 |
| 400 | 1.699 | 1.709 |
| 500 | 2.457 | 2.447 |
| 600 | 4.41 | 4.12 |
| 700 | 15.7 | 9.01 |

The error changes sign between 400 and 500 K, and the first-order formula explains why. At moderate temperature the emission moves closer to the Fermi energy, so $\langle W^2\rangle$ is below its cold value. At higher temperature the spread grows until $\langle W^2\rangle$ exceeds $6/c^2$.

Relative to the full result, the law is 7% too high at 600 K and 75% too high at 700 K. At 800 K, where $c\,kT=1.07$, the full factor is 29.2, while the linearized integral diverges. These high temperatures test the mathematics; they are not proposed operating conditions.

## Small changes that look like temperature

The current depends so steeply on barrier and field that a modest change in either can imitate or hide the thermal factor. From $\ln J(0)=2\ln F-\ln\phi-b+\text{constant}$, with $db/d\phi=c$ and $db/dF=-b/F$,

$$\frac{\partial\ln J(0)}{\partial\phi}=-\left(c+\frac1\phi\right),\qquad \frac{\partial\ln J(0)}{\partial F}=\frac{b+2}{F}.$$

The thermal gain is $\ln1.327=0.283$. A barrier reduction of $0.283/(15.58+0.27)=0.0179$ eV gives the same gain. Solving the full cold formula also gives 17.9 meV. This matches one current at one field. A fit to the slope of $\ln(J/F^2)$ against $1/F$ is biased more. Since $x\propto1/F$, the thermal factor adds $1-x\cot x=0.60$ to $d\ln(J/F^2)/d\ln(1/F)=-b$, so the barrier read from the slope is low by $0.60/c\simeq0.039$ eV, and the fitted prefactor is low as well. A measured temperature dependence therefore tests the Fermi factor only if the barrier's own drift is known to much better than this.

Trapped electrons act in the opposite direction. Put a sheet of charge magnitude $\sigma$ per area at distance $d$ from the emitter, in a film of thickness $t$ and permittivity $\varepsilon$. The force is $F_1$ before the sheet and $F_1+\sigma/\varepsilon$ after it. At fixed voltage,

$$F_1d+\left(F_1+\frac{\sigma}{\varepsilon}\right)(t-d)=Ft
\quad\Rightarrow\quad F-F_1=\frac{\sigma}{\varepsilon}\left(1-\frac dt\right).$$

With the thermal factor held at 1.327, a loss of 0.056 MV/cm at the emitter cancels the thermal gain. For a sheet at mid-film and a static relative permittivity of 3.9, this needs $2.4\times10^{11}$ electrons/cm$^2$.

## The model beside a real capacitor

The barrier, mass and permittivities are rough values for molybdenum and SiO$_2$. The field is far above ordinary transistor operation and belongs to a leakage or breakdown test: it is 0.8 of a rough breakdown field of 10 MV/cm, and a deposited film may fail earlier. Of the assumptions tested here, the one that affects the thermal factor most is the parabolic dispersion deep in the insulator gap. A two-band form replaces $\kappa=\sqrt{2mu}$ by $\sqrt{2mu(1-u/E_g)}$, where $u$ is the depth below the conduction band. Since $G(W)=(2/F)\int_0^{\phi-W}\kappa\,du$, the slope is $c=2\kappa(\phi)/F$. With $E_g=9$ eV and the mass held at 0.40, $c$ falls to 11.96 eV$^{-1}$ and $x/\sin x$ to 1.18. The enhancement thus drops from 33% to 18%, leaving aside any further energy dependence of the transverse integral. The exponent falls from 38.4 to 33.3, which raises $e^{-G}$ by a factor of about 170. Absolute currents from this model are therefore much less certain than the thermal ratio. If the mass is instead refitted so that the two-band exponent is again 38.4, both $G$ and $c$ scale as $\sqrt m$: the mass becomes 0.53, $c$ becomes $11.96\times38.434/33.275\simeq13.8$ eV$^{-1}$, and $x/\sin x$ is about 1.245, so roughly half of the drop disappears.

The other effects calculated change the ratio less. The image force, with an optical relative permittivity of 2.1, lowers the barrier top by 0.74 eV and raises $e^{-G}$ by a factor of 11. The slope changes only to 15.76 eV$^{-1}$, and the full thermal factor becomes 1.343 instead of 1.334. Using the exact normal-incidence transmission of the triangular barrier, as a function of $W$ and without image force, for an emitter 5 eV deep with the free-electron mass, gives 1.338. Emission over the image-lowered top is about $10^{-35}$ of the tunnelling current. Trap-assisted conduction is outside the model and could dominate in a defective film.

## Where the law should not be carried over

**Weak fields.** At 300 K and with the other inputs fixed, $c\,kT$ reaches 1 when the field falls to $0.4028\times8.00=3.2$ MV/cm. Near and below this field the tangent at the Fermi energy cannot describe the temperature dependence. The triangular exponent is then about $38.4/0.4028\simeq95$, so this model's cold current is far too small to matter, and any measurable leakage needs another explanation.

**Shallow emitters.** In the example, the fraction of the cold linearized current coming from more than 0.1 eV below the Fermi energy is

$$e^{-c(0.1\,\text{eV})}=0.21 .$$

An electron gas in an oxide semiconductor filled to a depth of only 0.1 eV does not have those states. It also lacks the larger transverse momenta included in the integrals, so the missing share is greater than this. Its band bottom must be kept in the integrals, and if it is confined to a thin accumulation layer its subbands must be counted as well. The simple factor belongs to the deep parabolic-band metal emitter of the model, for which the missing part of the integral is negligible. Molybdenum is a d-band metal, and any structure in its bands within about 0.1 eV of the Fermi energy, which is not included here, could change the factor.

The numerical output below lists further digits and one more temperature, 350 K.

## Computed results

```
INPUTS (rough typical values)
barrier height               3.70 eV
insulator tunnelling mass    0.40 electron masses
insulator field              8.00 MV/cm
insulator thickness          20.0 nm
temperature                  300 K
emitter band depth, mass     5.0 eV, 1.0
insulator gap                9.0 eV
permittivity optical, static 2.1, 3.9
rough breakdown field        10.0 MV/cm
LINEARIZED RESULT
voltage across insulator     16.00 V
tunnelling distance          4.625 nm
kT                           0.02585 eV
exponent b                   38.434
slope c                      15.582 per eV
1/c                          0.0642 eV
c*kT                         0.4028
x                            1.2655
sin x                        0.9538
thermal factor x/sin x       1.3268
low-T form 1+x^2/6           1.2669
J(0)                         5.421e-10 A/cm2
J(T)                         7.193e-10 A/cm2
mean emitted energy          -0.0256 eV
rms energy spread            0.0852 eV
apparent activation energy   0.0155 eV
divergence temperature       744.8 K
FULL TRIANGULAR EXPONENT
300 K: x/sin x 1.3268, full 1.3340
350 K: x/sin x 1.4830, full 1.4923
400 K: x/sin x 1.6988, full 1.7091
500 K: x/sin x 2.4566, full 2.4466
600 K: x/sin x 4.4140, full 4.1222
700 K: x/sin x 15.7315, full 9.0130
800 K: c*kT 1.0742, full 29.2492
curvature shift at 300 K     0.537 %
first-order estimate         0.556 %
NEGLECTED EFFECTS AT 300 K
image lowering of top        0.741 eV
image gain in exp(-G)        11.29 times
slope with image force       15.755 per eV
full factor with image       1.3428
two-band slope               11.957 per eV
two-band exponent            33.275
two-band x/sin x             1.1764
factor, exact transmission   1.3377
log10 over-barrier/tunnel    -35.0
barrier drop equal to gain   17.86 meV
field loss cancelling gain   0.0556 MV/cm
mid-film trapped electrons   2.40e+11 per cm2
field/breakdown field        0.80
cold share below -0.1 eV     0.2105
```
